\section*{Homogeneous coercive field of a second-order Landau ferroelectric}

\section{The choice of Landau coefficients}

A simulation of a ferroelectric gate stack with a quartic Landau energy needs two coefficients, and two measured numbers have to fix them. One is the remanent polarization. The other may be the small-signal permittivity or the coercive field, and the two choices can give quite different coefficients. To use the coercive field, one must know which field the Landau energy itself assigns to switching. That field is derived here for a film whose polarization stays uniform. A model with a weak region then shows one way in which a measured coercive field can lie below it.

\section{Energy and conventions}

Take a uniaxial ferroelectric at fixed temperature between metal plates. Let $E$ be the field inside the film and $P$ the ferroelectric part of the polarization, both along the film normal. The displacement is
\begin{equation}
D=\varepsilon_0\varepsilon_b E+P ,
\end{equation}
where $\varepsilon_b$ is the permittivity of the background, meaning everything that responds linearly apart from $P$. The energy per volume at fixed $E$ is
\begin{equation}
G(P)=\frac{\alpha}{2}P^2+\frac{\beta}{4}P^4-EP,\qquad \alpha<0,\quad \beta>0 .
\label{G}
\end{equation}
The background adds $-\varepsilon_0\varepsilon_bE^2/2$, which does not depend on $P$ and moves no stationary point. A positive $\beta$ makes the transition at $\alpha=0$ continuous, that is, of second order.

Out of equilibrium, $P$ is taken to relax downhill with a damping coefficient $\rho>0$:
\begin{equation}
\rho\frac{dP}{dt}=-G'(P)=E-\alpha P-\beta P^3 .
\label{relax}
\end{equation}
Primes denote derivatives with respect to $P$ at fixed $E$. A film resting in a minimum of $G$ stays there until that minimum disappears. The field at which it disappears is the homogeneous coercive field $E_c$.

\section{Two stationary points that approach each other}

The stationary points and their curvature follow from
\begin{equation}
E=\alpha P+\beta P^3,\qquad G''=\alpha+3\beta P^2 .
\label{stat}
\end{equation}
At $E=0$ the solutions are $P=0$ and $P=\pm P_r$, with
\begin{equation}
P_r=\sqrt{|\alpha|/\beta}.
\end{equation}
The curvature is $\alpha<0$ at $P=0$, a maximum, and $\alpha+3|\alpha|=2|\alpha|>0$ at $\pm P_r$, two minima.

Prepare the film at $-P_r$ and raise $E$ slowly from zero. The term $-EP$ raises the energy of the negative well, which becomes metastable. Differentiating the first relation in (\ref{stat}) along a branch of solutions gives
\begin{equation}
1=(\alpha+3\beta P^2)\frac{dP}{dE}
\quad\Longrightarrow\quad
\frac{dP}{dE}=\frac{1}{G''}.
\end{equation}
At the metastable minimum $G''>0$, so $P$ moves up from $-P_r$. At the maximum $G''<0$, so $P$ moves down from $0$. The two points approach each other and meet where $G''=0$.

\section{The merger}

When two stationary points coincide at $P=p$, the cubic $\beta P^3+\alpha P-E$ has a double root there. Call the third root $q$:
\begin{align}
\beta P^3+\alpha P-E&=\beta(P-p)^2(P-q)\nonumber\\
&=\beta\left[P^3-(2p+q)P^2+(p^2+2pq)P-p^2q\right].
\end{align}
The coefficients of equal powers must agree. The left side has no $P^2$ term, so $q=-2p$. The linear and constant terms then give
\begin{align}
\alpha&=\beta(p^2+2pq)=\beta(p^2-4p^2)=-3\beta p^2,\\
-E&=-\beta p^2q=2\beta p^3 .
\end{align}
The first line gives $p^2=|\alpha|/(3\beta)=P_r^2/3$. The second requires $p<0$ for $E>0$, so
\begin{equation}
p=-\frac{P_r}{\sqrt3},\qquad
E_c=-2\beta p^3=2\beta\left(\frac{|\alpha|}{3\beta}\right)^{3/2}.
\end{equation}
Since $3^{3/2}=3\sqrt3$ and $\beta/\beta^{3/2}=\beta^{-1/2}$,
\begin{equation}
\boxed{E_c=\frac{2}{3\sqrt3}\frac{|\alpha|^{3/2}}{\beta^{1/2}}
=\frac{2|\alpha|P_r}{3\sqrt3}}
\label{Ec}
\end{equation}
The energy without field is even in $P$, so the positive well disappears at $-E_c$.

Some simulations write $G=aP^2+bP^4-EP$ instead. Then $\alpha=2a$ and $\beta=4b$, and
\begin{equation}
E_c=\frac{2(2|a|)^{3/2}}{3\sqrt3\,(4b)^{1/2}}
=\frac{(2|a|/3)^{3/2}}{\sqrt b}.
\end{equation}

\section{All stationary points below the merger}

For $0\le E\le E_c$ the cubic can be solved by setting $P=(2P_r/\sqrt3)\cos\theta$. With $\beta P_r^2=|\alpha|$,
\begin{align}
\alpha P+\beta P^3
&=|\alpha|P_r\left[-\frac{2}{\sqrt3}\cos\theta+\frac{8}{3\sqrt3}\cos^3\theta\right]\nonumber\\
&=\frac{2|\alpha|P_r}{3\sqrt3}\left(4\cos^3\theta-3\cos\theta\right)
=E_c\cos3\theta .
\end{align}
Stationarity is therefore $\cos3\theta=E/E_c$. Let $\varphi=\frac13\arccos(E/E_c)$, which falls from $\pi/6$ at zero field to $0$ at $E_c$. The three solutions are
\begin{equation}
\theta_{\rm stable}=\varphi,\quad
\theta_{\rm meta}=\varphi+\frac{2\pi}{3},\quad
\theta_{\rm unst}=\varphi-\frac{2\pi}{3}.
\end{equation}
At $E=0$ the cosines are $\sqrt3/2$, $-\sqrt3/2$ and $0$, which give $P_r$, $-P_r$ and $0$ as required. At $E_c$ the last two cosines are both $-1/2$, which is the merger at $-P_r/\sqrt3$. The surviving minimum is then at $2P_r/\sqrt3$.

\section{Why the film switches there}

The merged point is not a minimum. At $E=E_c$ both $G'$ and $G''$ vanish at $p$, while $G'''=6\beta p<0$ and $G''''=6\beta$. The Taylor series ends at fourth order:
\begin{equation}
G(p+x)-G(p)=\beta p\,x^3+\frac{\beta}{4}x^4 .
\end{equation}
For small $x>0$ this is negative, so the energy falls towards positive polarization. A field slightly above $E_c$ makes $dP/dt$ positive at $p$ too, and $P$ runs to the remaining minimum near $2P_r/\sqrt3$.

The passage is slow just above $E_c$. Write $g=|G'''|=2\sqrt3\,|\alpha|/P_r$ and $\eta=E-E_c>0$. Near $p$, to leading order, $\rho\,dx/dt=\eta+gx^2/2$, so the time spent there is
\begin{equation}
t\simeq\rho\int_{-\infty}^{\infty}\frac{dx}{\eta+gx^2/2}
=\pi\rho\sqrt{\frac{2}{g\eta}} .
\end{equation}
It diverges as $\eta\to0$. Equation (\ref{Ec}) is thus the limit of a slow sweep; in a fast sweep the field passes $E_c$ noticeably before the polarization reverses.

Numerical integration of (\ref{relax}) from $-P_r$ over a time $400\rho/|\alpha|$ shows both sides of the threshold. At a held field of $0.99E_c$ the film ends at $-0.624P_r$, still in its well. At $1.01E_c$ it ends at $1.156P_r$.

\section{The barrier that remains}

Below $E_c$ a barrier separates the metastable minimum from the lower well. At zero field it is
\begin{equation}
G(0)-G(-P_r)=\frac{|\alpha|}{2}P_r^2-\frac{\beta}{4}P_r^4
=\frac{\alpha^2}{2\beta}-\frac{\alpha^2}{4\beta}=\frac{\alpha^2}{4\beta}.
\end{equation}
Close to $E_c$, let $\delta=E_c-E>0$ and $P=p+x$. To leading order
\begin{equation}
G'=\delta-\frac g2x^2 ,
\end{equation}
which vanishes at $x=\pm x_0$ with $x_0=\sqrt{2\delta/g}$. The slope of $G'$ is $-gx$, positive at $-x_0$, so the minimum is at $-x_0$ and the maximum at $+x_0$. Integrating between them,
\begin{align}
\Delta G&=\int_{-x_0}^{x_0}\left(\delta-\frac g2x^2\right)dx
=2\delta x_0-\frac g3x_0^3\nonumber\\
&=2\delta x_0-\frac23\delta x_0
=\frac43\sqrt{\frac2g}\,(E_c-E)^{3/2},
\end{align}
where $gx_0^2=2\delta$ was used. The curvature at the minimum is $gx_0=\sqrt{2g\delta}$, so the susceptibility diverges as $(E_c-E)^{-1/2}$.

\section{A film in numbers}

The curvature at remanence links $|\alpha|$ to the ferroelectric susceptibility $\chi$ measured there. Since $dP/dE=1/G''=\varepsilon_0\chi$,
\begin{equation}
\frac{1}{\varepsilon_0\chi}=2|\alpha|,\qquad
E_c=\frac{P_r}{3\sqrt3\,\varepsilon_0\chi}.
\label{chi}
\end{equation}
Take a film of thickness $t_f=10$ nm with $P_r=20\ \mu$C/cm$^2$, $\chi=20$ and $\varepsilon_b=10$. These are rough values in the regime of ferroelectric hafnium zirconium oxide. The division of a total permittivity of 30 into $\chi$ and $\varepsilon_b$ is an assumption. Then
\begin{align}
|\alpha|&=\frac{1}{2(8.854\times10^{-12})(20)}=2.82\times10^{9}\ \text{m/F},\\
\beta&=\frac{|\alpha|}{(0.20)^2}=7.06\times10^{10}\ \text{m}^5/(\text{F\,C}^2),\\
E_c&=\frac{2(2.82\times10^9)(0.20)}{5.196}=2.17\times10^8\ \text{V/m}.
\end{align}
This is $2.17$ MV/cm, or $2.17$ V across the film. The merger lies at $-11.5\ \mu$C/cm$^2$, and the film lands at $+23.1\ \mu$C/cm$^2$.

The approach to the merger is shown below. Polarizations are in $\mu$C/cm$^2$, barriers in MJ/m$^3$, and $\chi_m$ is the susceptibility of the metastable state.

\begin{center}
\begin{tabular}{ccccc}
$E/E_c$ & $P_{\rm meta}$ & $P_{\rm unst}$ & $\chi_m$ & $\Delta G$\\
0 & $-20.0$ & $0$ & 20 & 28.2\\
0.50 & $-17.7$ & $-4.0$ & 30 & 9.81\\
0.90 & $-14.4$ & $-8.4$ & 72 & 0.866\\
0.99 & $-12.5$ & $-10.6$ & 239 & 0.027
\end{tabular}
\end{center}

Half the coercive field already removes about two thirds of the barrier.

\section{A second case: an interlayer in series}

In a gate stack the voltage, not the ferroelectric field, is held fixed. Let an interlayer of thickness $t_i$ and permittivity $\varepsilon_i$ lie in series with the film, with no charge at their interface. $V$ is the voltage across these two layers alone, and it is taken as held fixed, as between metal plates. A semiconductor in series would take up a part of the gate voltage that changes with $P$, which is left out here. With fields $E_f$ and $E_i$,
\begin{equation}
V=t_fE_f+t_iE_i,\qquad
\varepsilon_0\varepsilon_bE_f+P=\varepsilon_0\varepsilon_iE_i .
\end{equation}
Eliminating $E_i$ gives
\begin{equation}
V=LE_f+\frac{t_iP}{\varepsilon_0\varepsilon_i},\qquad
L=t_f+\frac{\varepsilon_bt_i}{\varepsilon_i}.
\end{equation}
Insert $E_f=\alpha P+\beta P^3$ and divide by $L$:
\begin{equation}
\frac VL=\alpha_{\rm eff}P+\beta P^3,\qquad
\alpha_{\rm eff}=\alpha+\frac{t_i}{\varepsilon_0\varepsilon_iL}.
\end{equation}
This is the earlier cubic with $E\to V/L$ and $\alpha\to\alpha_{\rm eff}$. The same replacement holds in (\ref{relax}), so for $\alpha_{\rm eff}<0$ the uniform stack switches at
\begin{equation}
V_c=L\,\frac{2|\alpha_{\rm eff}|^{3/2}}{3\sqrt3\,\beta^{1/2}} .
\end{equation}
The hysteresis ends at $\alpha_{\rm eff}=0$. With $|\alpha|=1/(2\varepsilon_0\chi)$ this means
\begin{equation}
2\chi\frac{t_i}{\varepsilon_i}=t_f+\varepsilon_b\frac{t_i}{\varepsilon_i}
\quad\Longrightarrow\quad
\frac{t_i}{\varepsilon_i}=\frac{t_f}{2\chi-\varepsilon_b},
\end{equation}
provided $2\chi>\varepsilon_b$.

For 1 nm of SiO$_2$ with $\varepsilon_i=3.9$, $L=10+10/3.9=12.56$ nm and $\alpha_{\rm eff}=0.184\,\alpha$. Hence
\begin{equation}
V_c=(2.17\ \text{V})(1.256)(0.184)^{3/2}=0.215\ \text{V},
\end{equation}
a tenth of the bare film's value. The hysteresis would end at $t_i=1.30$ nm.

Both numbers assume that the polarization stays uniform in the plane, which is a stronger assumption here than for the bare film. At fixed field the film's own curvature $\alpha+3\beta P^2$ is negative in these states: $-0.45|\alpha|$ at $V=0$ and $-0.82|\alpha|$ at the switching point. Only the interlayer's response to the polarization makes the uniform state stable. A fine pattern of domains weakens that response, so the film may split into domains before $V_c$ is reached, unless the energy of the domain walls prevents it. With a gradient energy $\frac k2(dP/dx)^2$ in the plane, an isotropic background and a modulation uniform through the thickness, the uniform state of this stack needs $\sqrt{k/|\alpha|}$ above about 0.5 nm to be stable at $V=0$, and above about 2.4 nm to remain stable up to $V_c$.

The fields show that this case is not self-consistent for a real oxide. At $V=0$ the stack holds $P=8.57\ \mu$C/cm$^2$, and the interlayer field is 19.8 MV/cm, about twice a rough SiO$_2$ breakdown field of 10 MV/cm. Charge would pass into or through the oxide. If interface charge followed $P$ and cancelled it in the continuity condition, the term $t_iP/(\varepsilon_0\varepsilon_i)$ would drop out and the switching voltage would be $LE_c=2.73$ V. Interface charge that stays fixed shifts the loop along the voltage axis without changing its width. The treatment of this charge thus changes the predicted switching voltage by a factor of about 13.

\section{What the uniform film leaves out}

\textbf{Thermal activation.} With an attempt rate of $10^{12}$ s$^{-1}$, a barrier is crossed within about 1 s at 300 K if it is $k_BT\ln10^{12}=0.71$ eV. A uniform cube of edge 10 nm has a zero-field barrier of 176 eV. Solving numerically for the field at which its barrier has dropped to 0.71 eV gives 2.12 MV/cm, 2.6\% below $E_c$. Heat hardly helps a cell of this size to switch as a whole.

\textbf{Non-uniform reversal.} Let $P$ vary along the film plane, with an added energy $\frac k2(dP/dx)^2$ and the field held at $0.70E_c$. Equation (\ref{relax}) gains the term $k\,d^2P/dx^2$. It was integrated by finite differences on a periodic line of length $60\sqrt{k/|\alpha|}$ for a time $200\rho/|\alpha|$. A uniform line stayed in its well, at $-0.82P_r$. A line with $|\alpha|$ halved over a width of $10\sqrt{k/|\alpha|}$, and the same $\beta$, reversed everywhere and reached a mean of $1.08P_r$. By (\ref{Ec}) the weak part alone has a coercive field of $0.5^{3/2}E_c=0.35E_c$. Embedded in the line it is held back by its neighbours: over a time $600\rho/|\alpha|$ it does not reverse at $0.40E_c$, while at $0.43E_c$ the whole line does. Above that threshold the weak part reverses first, and the domain walls then sweep through material that would not have switched by itself.

\textbf{Temperature of use.} If $\alpha\propto T-T_C$ and $\beta$ is constant, then $E_c\propto(T_C-T)^{3/2}$. For an assumed, rough $T_C=700$ K, going from 300 K to 358 K multiplies $E_c$ by $(342/400)^{3/2}=0.79$, giving 1.72 MV/cm.

\textbf{Higher-order terms.} Add $\gamma P^6/6$ while holding $P_r$ and $\chi$ fixed. For $\gamma P_r^4\varepsilon_0\chi=0.1$, a chosen strength, the two conditions at remanence give $\alpha\varepsilon_0\chi=-0.4$ and $\beta P_r^2\varepsilon_0\chi=0.3$. The numerical maximum of the field along the metastable branch is then 1.89 MV/cm, 13\% below the quartic result. Remanence and permittivity alone do not fix $E_c$; the form of the energy enters as well.

\section{Beside a real film}

Measured coercive fields of hafnium zirconium oxide films are roughly 1 MV/cm, about half the value found here. The assumption most plainly broken is uniform reversal: real films have grains, defects and domains, and the line model shows that one weak region can bring switching down to $0.70E_c$ or below. How much of the factor of two this explains is not settled by the model, because the inputs are uncertain too. Assigning the whole permittivity of 30 to $\chi$ would by itself lower $E_c$ to $2.17\times20/30=1.45$ MV/cm. A rough film breakdown field of 4 MV/cm lies above $E_c$, so breakdown does not rule out reaching the merger in this example.

The opening choice can now be given numbers. Forcing $E_c=1.0$ MV/cm at the same $P_r$ requires, by (\ref{chi}), $\chi=20\times2.17=43$, and a total permittivity of 53 instead of 30. Such coefficients place the switching of a uniform model at the measured field, but they overstate the small-signal permittivity, and they lower the zero-field barrier $\alpha^2/(4\beta)=|\alpha|P_r^2/4$ by the factor 2.17. Coefficients taken from the permittivity keep the capacitance at remanence, and the lower switching field then has to come from something else in the simulation, such as domains and weak regions or a different form of the energy.
